# The Pulay pressure of a plane-wave basis, derived in two ways: verification in Python

```python
"""Pulay pressure of an incomplete plane-wave basis.

Result under test, for the energy E(volume, cutoff) of one cell:
    P_basis - P_cut = (2/3) * (cutoff / volume) * dE/dcutoff
P_basis: minus the volume derivative with the plane-wave labels frozen
         (this is what the stress theorem gives).
P_cut:   minus the volume derivative at fixed kinetic-energy cutoff.
Model: simple cubic crystal, one Gaussian ion per cell, two electrons in the
lowest band, self-consistent Hartree plus local-density exchange.
Internal units are hartree and bohr; printed units are eV and angstrom.
"""
from itertools import combinations_with_replacement, permutations
import numpy as np
from scipy import constants
from scipy.linalg import eigh
from scipy.optimize import brentq

HARTREE = constants.physical_constants["Hartree energy in eV"][0]
BOHR = constants.physical_constants["Bohr radius"][0] * 1e10
PRESSURE = HARTREE / BOHR**3                # hartree/bohr^3 -> eV/angstrom^3
GPA = constants.e * 1e30 / 1e9              # eV/angstrom^3 -> GPa

CHARGE = 2.0
WIDTH = 0.3 / BOHR
A0 = 2.5 / BOHR
CUTOFF = 200.0 / HARTREE
MESH = 8
M = 24                                      # real-space grid points per axis

labels = np.arange(-6, 7)
INTEGERS = np.array(np.meshgrid(labels, labels, labels,
                                indexing="ij")).reshape(3, -1).T
freq = np.fft.fftfreq(M, 1.0 / M)
GRID_G2 = (freq[:, None, None]**2 + freq[None, :, None]**2
           + freq[None, None, :]**2)
STRIDE = np.array([M * M, M, 1])


def make_basis(a, cutoff, mesh=MESH):
    """Plane-wave labels below the cutoff at each irreducible k point."""
    limit = 2.0 * cutoff * (a / (2 * np.pi))**2
    half = (2 * np.arange(mesh // 2) + 1) / (2.0 * mesh)
    basis = []
    for k in combinations_with_replacement(half, 3):
        weight = len(set(permutations(k))) / (mesh // 2)**3
        k2 = ((INTEGERS + np.array(k))**2).sum(axis=1)
        keep = k2 < limit
        g = INTEGERS[keep]
        place = (g % M) @ STRIDE
        difference = ((g[:, None, :] - g[None, :, :]) % M) @ STRIDE
        basis.append((weight, k2[keep], place, difference))
    return basis


def symmetrize(f):
    """Average a grid function over the 48 operations of the cube."""
    for axis in range(3):
        f = 0.5 * (f + np.roll(np.flip(f, axis), 1, axis))
    return sum(f.transpose(p) for p in permutations(range(3))) / 6.0


last_density = [np.full((M, M, M), 2.0)]


def solve(a, basis):
    """Self-consistent energy and stress-theorem pressure.

    The density is stored as volume * n(r), so its grid average is 2.
    """
    volume = a**3
    unit = (2 * np.pi / a)**2
    g2 = unit * GRID_G2
    coulomb = np.zeros_like(g2)
    coulomb[g2 > 0] = 4 * np.pi / (volume * g2[g2 > 0])
    form = np.exp(-g2 * WIDTH**2 / 4)
    density = last_density[0].copy()
    old = None
    for _ in range(80):
        electrons = np.fft.fftn(density).real / M**3
        local = np.cbrt(np.maximum(density, 0.0) / volume)
        exchange_v = -(3 / np.pi)**(1 / 3) * local
        potential = (coulomb * (electrons - CHARGE * form)
                     + np.fft.fftn(exchange_v).real / M**3).ravel()
        new = np.zeros((M, M, M))
        kinetic = 0.0
        direct_gap, top, bottom = np.inf, -np.inf, np.inf
        for weight, k2, place, difference in basis:
            h = potential[difference]
            energy_k = 0.5 * unit * k2
            h[np.diag_indices(len(k2))] += energy_k
            e, c = eigh(h, subset_by_index=[0, 1], overwrite_a=True,
                        check_finite=False)
            c = c[:, 0]
            box = np.zeros(M**3)
            box[place] = c
            wave = np.fft.ifftn(box.reshape(M, M, M)) * M**3
            new += 2 * weight * (wave.real**2 + wave.imag**2)
            kinetic += 2 * weight * np.sum(c**2 * energy_k)
            direct_gap = min(direct_gap, e[1] - e[0])
            top, bottom = max(top, e[0]), min(bottom, e[1])
        new = symmetrize(new)
        residual = new - density
        if np.max(np.abs(residual)) < 1e-6:
            break
        mixed, step = density, residual
        if old is not None:
            change = residual - old[1]
            theta = np.sum(residual * change) / np.sum(change**2)
            mixed = density - theta * (density - old[0])
            step = residual - theta * change
        old = (density, residual)
        density = mixed + 0.6 * step
    else:
        raise AssertionError("self-consistency not reached")
    last_density[0] = new
    net = np.fft.fftn(new).real / M**3 - CHARGE * form
    electrostatic = 0.5 * np.sum(coulomb * net**2)
    exchange = (-0.75 * (3 / np.pi)**(1 / 3) * volume
                * np.mean((new / volume)**(4 / 3)))
    self_energy = CHARGE**2 / (np.sqrt(2 * np.pi) * WIDTH)
    width_term = (2 * np.pi * CHARGE * WIDTH**2 / (3 * volume**2)
                  * np.sum((net * form)[g2 > 0]))
    pressure = ((2 * kinetic + exchange + electrostatic) / (3 * volume)
                + width_term)
    return {"E": kinetic + exchange + electrostatic - self_energy,
            "P": pressure, "direct": direct_gap, "gap": bottom - top}


volume0 = A0**3
basis0 = make_basis(A0, CUTOFF)
center = solve(A0, basis0)
assert center["direct"] > 0

# Number of plane waves against the volume of the cutoff sphere
count = sum(w * len(k2) for w, k2, _, _ in basis0)
count_sphere = volume0 * (2 * CUTOFF)**1.5 / (6 * np.pi**2)
assert abs(count / count_sphere - 1) < 0.02

# Stress theorem against energy differences with a frozen basis
tiny = 0.002
a_up, a_down = A0 * (1 + tiny), A0 * (1 - tiny)
P_small_step = -((solve(a_up, basis0)["E"] - solve(a_down, basis0)["E"])
                 / (a_up**3 - a_down**3))

# Volume differences: frozen basis, and basis chosen anew at fixed cutoff
strain = 0.02
a_up, a_down = A0 * (1 + strain), A0 * (1 - strain)
dV = a_up**3 - a_down**3
frozen_up, frozen_down = solve(a_up, basis0), solve(a_down, basis0)
P_basis = -(frozen_up["E"] - frozen_down["E"]) / dV
P_cut = -(solve(a_up, make_basis(a_up, CUTOFF))["E"]
          - solve(a_down, make_basis(a_down, CUTOFF))["E"]) / dV
bulk = -volume0 * (frozen_up["P"] - frozen_down["P"]) / dV


def cutoff_slope(x):
    """dE/dcutoff at fixed volume over the window (1-x)^2 to (1+x)^2."""
    high, low = CUTOFF * (1 + x)**2, CUTOFF * (1 - x)**2
    return (solve(A0, make_basis(A0, high))["E"]
            - solve(A0, make_basis(A0, low))["E"]) / (high - low)


slope = cutoff_slope(strain)
slope_wide = cutoff_slope(2 * strain)
pulay = 2 / 3 * CUTOFF / volume0 * slope
pulay_wide = 2 / 3 * CUTOFF / volume0 * slope_wide
difference = P_basis - P_cut
assert slope < 0 and slope_wide < 0
assert abs(P_small_step - center["P"]) < 0.01 * abs(pulay)
# finite steps leave errors of second order in the step
assert abs(difference / pulay - 1) < 0.05
# different windows cut the energy staircase at different places
assert abs(difference / pulay_wide - 1) < 0.15

# Mesh shift, then nearly complete bases
coarse = solve(A0, make_basis(A0, CUTOFF, 6))
large = solve(A0, make_basis(A0, 400.0 / HARTREE))
full = solve(A0, make_basis(A0, 500.0 / HARTREE))
P_corrected = center["P"] - pulay
raw_error = center["P"] - full["P"]
left_error = P_corrected - full["P"]
assert full["E"] < large["E"] < center["E"]
assert abs(full["P"] - large["P"]) < 0.1 * abs(raw_error)
assert raw_error < 0
assert abs(left_error) < 0.5 * abs(raw_error)

# Relax with the frozen basis against the nearly converged pressure
ratio = brentq(lambda x: solve(x * A0, basis0)["P"] - full["P"],
               0.85, 1.0, xtol=1e-4)
assert bulk > 0 and ratio < 1


def show(name, value, unit, digits=5):
    print(f"{name}: {value:.{digits}f} {unit}".rstrip())


show("Lattice constant", A0 * BOHR, "angstrom", 3)
show("Cell volume", volume0 * BOHR**3, "angstrom^3", 3)
show("Ion charge", CHARGE, "e", 1)
show("Ion Gaussian width", WIDTH * BOHR, "angstrom", 2)
show("Cutoff", CUTOFF * HARTREE, "eV", 1)
print(f"k mesh: {MESH} x {MESH} x {MESH}, {len(basis0)} irreducible points")
show("Mean plane waves per k point, counted", count, "", 2)
show("Mean plane waves per k point, sphere formula", count_sphere, "", 2)
show("Smallest direct gap on mesh", center["direct"] * HARTREE, "eV", 3)
show("Band 2 bottom minus band 1 top", center["gap"] * HARTREE, "eV", 3)
show("Energy at 200 eV cutoff", center["E"] * HARTREE, "eV")
show("Energy at 400 eV cutoff", large["E"] * HARTREE, "eV")
show("Energy at 500 eV cutoff", full["E"] * HARTREE, "eV")
show("Stress-theorem pressure", center["P"] * PRESSURE, "eV/angstrom^3", 6)
show("Frozen-basis pressure, 0.2% length step",
     P_small_step * PRESSURE, "eV/angstrom^3", 6)
show("Frozen-basis pressure, 2% length step",
     P_basis * PRESSURE, "eV/angstrom^3", 6)
show("Fixed-cutoff pressure, 2% length step",
     P_cut * PRESSURE, "eV/angstrom^3", 6)
show("Their difference, basis minus cutoff",
     difference * PRESSURE, "eV/angstrom^3", 6)
show("Cutoff slope dE/dEc, narrow window", slope, "eV/eV", 7)
show("Cutoff slope dE/dEc, wide window", slope_wide, "eV/eV", 7)
show("Pulay formula, narrow window", pulay * PRESSURE, "eV/angstrom^3", 6)
show("Pulay formula, wide window", pulay_wide * PRESSURE, "eV/angstrom^3", 6)
show("Ratio difference/formula, narrow", difference / pulay, "", 4)
show("Ratio difference/formula, wide", difference / pulay_wide, "", 4)
show("Pulay pressure, converted", pulay * PRESSURE * GPA, "GPa", 3)
show("Corrected pressure", P_corrected * PRESSURE, "eV/angstrom^3", 6)
show("Pressure at 400 eV", large["P"] * PRESSURE, "eV/angstrom^3", 6)
show("Pressure at 500 eV", full["P"] * PRESSURE, "eV/angstrom^3", 6)
show("Pressure shift 400 to 500 eV",
     (full["P"] - large["P"]) * PRESSURE, "eV/angstrom^3", 6)
show("Raw pressure error against 500 eV",
     raw_error * PRESSURE, "eV/angstrom^3", 6)
show("Error left after correction",
     left_error * PRESSURE, "eV/angstrom^3", 6)
show("Pressure shift, k mesh 6 to 8",
     (center["P"] - coarse["P"]) * PRESSURE, "eV/angstrom^3", 6)
show("Frozen-basis bulk modulus", bulk * PRESSURE, "eV/angstrom^3", 4)
show("Frozen-basis relaxed lattice constant", ratio * A0 * BOHR,
     "angstrom", 4)
show("False volume change", 100 * (ratio**3 - 1), "%", 2)
show("Effective cutoff after relaxation", CUTOFF * HARTREE / ratio**2,
     "eV", 2)
print("success")
```

It prints:

```
Lattice constant: 2.500 angstrom
Cell volume: 15.625 angstrom^3
Ion charge: 2.0 e
Ion Gaussian width: 0.30 angstrom
Cutoff: 200.0 eV
k mesh: 8 x 8 x 8, 20 irreducible points
Mean plane waves per k point, counted: 100.47
Mean plane waves per k point, sphere formula: 100.35
Smallest direct gap on mesh: 9.056 eV
Band 2 bottom minus band 1 top: 5.364 eV
Energy at 200 eV cutoff: -46.13206 eV
Energy at 400 eV cutoff: -46.30458 eV
Energy at 500 eV cutoff: -46.31096 eV
Stress-theorem pressure: -0.002295 eV/angstrom^3
Frozen-basis pressure, 0.2% length step: -0.002294 eV/angstrom^3
Frozen-basis pressure, 2% length step: -0.002164 eV/angstrom^3
Fixed-cutoff pressure, 2% length step: 0.024427 eV/angstrom^3
Their difference, basis minus cutoff: -0.026590 eV/angstrom^3
Cutoff slope dE/dEc, narrow window: -0.0031296 eV/eV
Cutoff slope dE/dEc, wide window: -0.0032745 eV/eV
Pulay formula, narrow window: -0.026706 eV/angstrom^3
Pulay formula, wide window: -0.027943 eV/angstrom^3
Ratio difference/formula, narrow: 0.9957
Ratio difference/formula, wide: 0.9516
Pulay pressure, converted: -4.279 GPa
Corrected pressure: 0.024411 eV/angstrom^3
Pressure at 400 eV: 0.022317 eV/angstrom^3
Pressure at 500 eV: 0.023718 eV/angstrom^3
Pressure shift 400 to 500 eV: 0.001401 eV/angstrom^3
Raw pressure error against 500 eV: -0.026013 eV/angstrom^3
Error left after correction: 0.000693 eV/angstrom^3
Pressure shift, k mesh 6 to 8: -0.000001 eV/angstrom^3
Frozen-basis bulk modulus: 0.1255 eV/angstrom^3
Frozen-basis relaxed lattice constant: 2.3662 angstrom
False volume change: -15.21 %
Effective cutoff after relaxation: 223.25 eV
success
```
